# Sucksmith–Thompson relation: comments in the margin

**The result.** A uniaxial ferromagnet has saturation magnetisation $M_s$ and anisotropy free-energy density

$$f_a=K_1\sin^2\theta+K_2\sin^4\theta ,$$

where $\theta$ is the angle between the magnetisation and the easy axis $c$. An internal field $H$ acts perpendicular to $c$, and $M$ is the magnetisation component along $H$. For $K_1>0$ and $K_1+6K_2\ge 0$,

$$\frac{H}{M}=\frac{2K_1}{\mu_0M_s^2}+\frac{4K_2}{\mu_0M_s^4}\,M^2\qquad(0<M\le M_s),$$

$$H_A=\frac{2K_1+4K_2}{\mu_0M_s},\qquad \mu_0\int_0^{H_A}(M_s-M)\,dH=K_1+K_2 .$$

$H_A$ is the field at which $M$ reaches $M_s$. The integral is $\mu_0$ times the area between the easy-axis and hard-axis curves, both drawn against internal field. SI units are used, so $H/M$ is a pure number.

**The example.** An hcp cobalt single crystal at 300 K is represented by a model uniaxial ferromagnet with assumed parameters $M_s$ = 1.4 × 10⁶ A/m, $K_1$ = 4.5 × 10⁵ J/m³ and $K_2$ = 1.5 × 10⁵ J/m³. All numbers below belong to this model.

## 1. Beside “M”: a component, not a length

The magnetisation vector keeps the length $M_s$ and turns. Its component along the field is $M=M_s\sin\theta$, so the reduced magnetisation is

$$m=\frac{M}{M_s}=\sin\theta .$$

At $H=0$ the vector lies along $c$ and $m=0$. A domain at angle $\theta$ and a domain at $\pi-\theta$ have the same $m$ and the same anisotropy energy. A crystal divided between these two directions therefore has the same $M$ along the field as a crystal with one direction.

## 2. First derivation: balance of torques

This route starts from a torque law and does not use an energy function. Let the magnetisation lie in the plane of $c$ and $H$. Suppose that the crystal pulls it back towards $c$ with a torque per volume

$$L(\theta)=A\sin2\theta+B\sin4\theta .$$

Three premises lead to this form. Reversing the magnetisation leaves the torque unchanged, so $L$ has period $\pi$. Reflection in the axis reverses the torque, so $L$ is odd in $\theta$. Harmonics above the fourth are set to zero.

The field torque density is $\mu_0\mathbf M\times\mathbf H$. The angle between magnetisation and field is $\pi/2-\theta$, so the field turns the magnetisation towards larger $\theta$ with strength $\mu_0M_sH\cos\theta$. Equilibrium requires

$$\mu_0M_sH\cos\theta=A\sin2\theta+B\sin4\theta .$$

The double-angle formulas give

$$\sin2\theta=2\sin\theta\cos\theta,\qquad \sin4\theta=4\sin\theta\cos\theta\,(1-2\sin^2\theta).$$

Every term contains $\cos\theta$. For $\cos\theta\neq0$ it cancels, and

$$\mu_0M_sH=2(A+2B)\,m-8B\,m^3 .$$

Now name the two combinations

$$K_1=A+2B,\qquad K_2=-2B .$$

The balance becomes

$$\mu_0M_sH=2K_1m+4K_2m^3 .$$

Division by $\mu_0M_s\,M=\mu_0M_s^2m$ gives the stated straight line.

These constants are the ones in $f_a$. Solving for the torque amplitudes gives $A=K_1+K_2$ and $B=-K_2/2$, and then

$$L(\theta)=(K_1+K_2)\sin2\theta-\frac{K_2}{2}\sin4\theta=\frac{df_a}{d\theta}.$$

## 3. Beside “saturation”: the cancelled cosine

The cancelled factor has a root of its own, $\theta=\pi/2$. The saturated state thus satisfies torque balance at every field, so balance alone does not show at which fields this state is stable.

The net torque towards larger $\theta$ is

$$T(\theta)=\mu_0M_sH\cos\theta-A\sin2\theta-B\sin4\theta .$$

A state is stable when $dT/d\theta<0$. At $\theta=\pi/2$,

$$\frac{dT}{d\theta}=-\mu_0M_sH+2(A-2B)=-\mu_0M_sH+2K_1+4K_2 .$$

The saturated state is stable for $H>H_A$ and unstable for $H<H_A$.

For the tilted state, write $T=\cos\theta\,(\mu_0M_sH-2K_1\sin\theta-4K_2\sin^3\theta)$. The bracket vanishes at equilibrium, so

$$\frac{dT}{d\theta}=-2\cos^2\theta\,(K_1+6K_2m^2).$$

With $K_1>0$ and $K_1+6K_2\ge0$ this is negative for every $0\le m<1$. The tilted state is stable until it merges with the saturated one at $H_A$.

Rotation about $c$ needs a check too. If the magnetisation leaves the plane by an azimuth $\varphi$, the field turns it back with a torque $\mu_0M_sH\sin\theta\sin\varphi$, while a crystal with an azimuth-independent energy exerts no torque about $c$. The planar state is therefore stable against this rotation when $H>0$ and $\sin\theta>0$.

## 4. Second derivation: comparison of energies

This route takes no derivative and follows no path. It compares the candidate state with every other state, including states with many domains.

Let a small region have its magnetisation at polar angle $\theta$ and at azimuth $\varphi$ from the field direction. With $m=\sin\theta\ge0$, its energy density in the fixed internal field is

$$K_1m^2+K_2m^4-\mu_0M_sH\,m\cos\varphi .$$

For $H>0$ this is smallest at $\varphi=0$ whenever $m>0$. It remains to minimise

$$e(m)=K_1m^2+K_2m^4-\mu_0M_sH\,m,\qquad 0\le m\le1 .$$

Choose a reference value $m_0$ and subtract. The powers factorise as

$$m^2-m_0^2=2m_0(m-m_0)+(m-m_0)^2,$$

$$m^4-m_0^4=4m_0^3(m-m_0)+(m-m_0)^2\left[(m+m_0)^2+2m_0^2\right].$$

Together they give the identity

$$e(m)-e(m_0)=(m-m_0)\,P+(m-m_0)^2\,Q,$$

$$P=2K_1m_0+4K_2m_0^3-\mu_0M_sH,\qquad Q=K_1+K_2\left[(m+m_0)^2+2m_0^2\right].$$

**Below saturation.** Let $0<H<H_A$. The function $2K_1m+4K_2m^3$ is continuous, vanishes at $m=0$ and equals $\mu_0M_sH_A$ at $m=1$. Some $m_0$ between 0 and 1 therefore makes $P=0$. The square bracket in $Q$ is non-negative and smaller than 6, because $m\le1$ and $m_0<1$. With $K_1>0$ and $K_1+6K_2\ge0$ it follows that $Q>0$. Hence

$$e(m)>e(m_0)\quad\text{for every } m\ne m_0 .$$

The energy of a divided crystal is the volume average of its regional energies. This average is least when every region has $m=m_0$ and $\varphi=0$. The magnetisation along the field is then $M=M_sm_0$, and $P=0$ reads

$$\mu_0M_sH=2K_1\frac{M}{M_s}+4K_2\frac{M^3}{M_s^3}.$$

Division by $\mu_0M_sM$ gives the relation again.

**At and above saturation.** Let $H\ge H_A$ and take $m_0=1$. Then $P=\mu_0M_s(H_A-H)\le0$ and $m-1\le0$, so the first term of the identity is non-negative. The second is non-negative as well, since $Q\ge0$. The saturated state has the least energy, and $H_A$ follows without a stability argument.

## 5. Beside “area”: two proofs

**From the curve.** Integration by parts turns the area into an integral over $M$:

$$\int_0^{H_A}(M_s-M)\,dH=\Big[(M_s-M)H\Big]_0^{H_A}+\int_0^{M_s}H\,dM .$$

The boundary term vanishes at both ends. Insertion of the relation gives

$$\mu_0\int_0^{M_s}H\,dM=\int_0^1(2K_1m+4K_2m^3)\,dm=K_1+K_2 .$$

In torque language the same quantity is the work of turning the magnetisation from $c$ to the hard direction. The fourth harmonic integrates to zero over this quarter turn, so the work equals $A$, the amplitude of the $\sin2\theta$ term.

**From the least energy.** Let $G(H)$ be the minimum of $e$ at field $H$, reached at $m(H)$. For $H'>H$, the state $m(H)$ is a trial state at $H'$, and $m(H')$ is a trial state at $H$. These two trials give

$$\mu_0M_sm(H)(H'-H)\le G(H)-G(H')\le\mu_0M_sm(H')(H'-H).$$

The inequalities show that $m(H)$ does not decrease. Summing them over ever finer steps gives

$$G(0)-G(H_A)=\mu_0\int_0^{H_A}M\,dH .$$

Here $G(0)=0$ and $G(H_A)=K_1+K_2-\mu_0M_sH_A$. Rearrangement yields the area $K_1+K_2$. The shape of the hard curve between its ends has not been used.

The easy curve in both proofs is the equilibrium one, with $M=M_s$ for every positive internal field along $c$.

## 6. Beside “H”: internal field and applied field

Let the crystal be an ellipsoid with principal axes along $c$ and along the applied field $H_a$, and let $N_a$ and $N_c$ be the demagnetising factors along the field and along $c$. The internal field along the applied one is

$$H=H_a-N_aM .$$

If domains at $\theta$ and $\pi-\theta$ fill equal volumes, the mean magnetisation along $c$ is zero. With the field taken as its volume average, the internal field is perpendicular to $c$, and

$$\frac{H_a}{M}=N_a+\frac{2K_1}{\mu_0M_s^2}+\frac{4K_2}{\mu_0M_s^4}M^2 .$$

An uncorrected plot has the right slope and an intercept too large by $N_a$. For a sphere, $N_a=1/3$. Reading $K_1$ from the uncorrected intercept would give 8.61 × 10⁵ J/m³ in the model, instead of 4.5 × 10⁵ J/m³.

If the ellipsoid is a single domain, an axial field $-N_cM_s\cos\theta$ is present as well. It adds a torque $\mu_0N_cM_s^2\sin\theta\cos\theta$ towards larger $\theta$. The balance of torques then replaces $N_a$ in the last formula by $N_a-N_c$. For a single-domain sphere the shift of the intercept vanishes.

## 7. Beside “straight line”: reading the constants

The model gives these points:

| $M/M_s$ | $M^2/M_s^2$ | $H$ (A/m) | $H/M$ |
|---|---|---|---|
| 1/4 | 0.0625 | 1.33 × 10⁵ | 0.381 |
| 1/2 | 1/4 | 2.98 × 10⁵ | 0.426 |
| 3/4 | 0.5625 | 5.28 × 10⁵ | 0.502 |
| 1 | 1 | 8.53 × 10⁵ | 0.609 |

The intercept is 0.365, and the rise from $M^2=0$ to $M^2=M_s^2$ is 0.244. Let $y_{1/2}$ and $y_1$ be the values of $H/M$ at half and full saturation. The line gives $\mu_0M_s^2y_{1/2}=2K_1+K_2$ and $\mu_0M_s^2y_1=2K_1+4K_2$, so

$$K_1=\frac{\mu_0M_s^2}{6}\,(4y_{1/2}-y_1),\qquad K_2=\frac{\mu_0M_s^2}{3}\,(y_1-y_{1/2}).$$

The last row of the table contains the saturation field. Omitting $K_2$ from its formula would give 5.12 × 10⁵ A/m. The area is 6.00 × 10⁵ J/m³.

A further term $K_3\sin^6\theta$ in $f_a$ adds $6K_3m^5$ to $\mu_0M_sH$, and hence $6K_3M^4/(\mu_0M_s^6)$ to $H/M$. The plot against $M^2$ is then curved.

## 8. Beside “K₂”: held or free lattice

Let one strain $\varepsilon$, measured from its value in the easy state, couple to the magnetisation direction through the energy density

$$b\,\varepsilon\sin^2\theta+\frac{C}{2}\,\varepsilon^2,\qquad C>0 .$$

If the lattice is held at $\varepsilon=0$, this energy is zero and the constants are $K_1$ and $K_2$. If the lattice is free of stress, the energy is least at $\varepsilon=-(b/C)\sin^2\theta$, where it equals

$$-\frac{1}{2}\,\frac{b^2}{C}\sin^4\theta .$$

The free crystal therefore has the same $K_1$ and the smaller second constant $K_2-\frac{1}{2}\,b^2/C$. The intercept of the plot is unchanged, and its slope falls by $2b^2/(\mu_0CM_s^4)$. The relation keeps its form, with the constants that belong to the mechanical condition.

## 9. Beside “K₁ + 6K₂ ≥ 0”: a jump

Let $K_1>0$ and $-K_1<K_2<-K_1/6$. At zero field the easy axis still has the least energy. In the identity of comment 4, $Q$ is now smallest at $m=1$, where

$$Q(1)=K_1-|K_2|\,(1+2m_0+3m_0^2).$$

This vanishes at $m_0=m_J$ with

$$m_J=\frac{-1+\sqrt{3K_1/|K_2|-2}}{3}.$$

For $m_0<m_J$, $Q$ is positive for all $m$, and the tilted state has the least energy. At $m_0=m_J$ the tilted and saturated states have equal energy. A larger field favours the saturated state. The equilibrium magnetisation follows the straight line up to $m_JM_s$ and then jumps to $M_s$.

For a second model with the assumed value $K_2$ = -1.5 × 10⁵ J/m³ and the other parameters unchanged, $m_J$ = 0.549. The jump occurs at 2.24 × 10⁵ A/m, which is larger than the value 1.71 × 10⁵ A/m of $(2K_1+4K_2)/(\mu_0M_s)$. The area remains $K_1+K_2$ when the upper limit is the jump field, because the least-energy proof in comment 5 did not need a continuous curve.

Torque balance answers another question here. By comment 3 the tilted state stays stable against small rotations until $K_1+6K_2m^2=0$, which is at $m$ = 0.707 in this second model. Between $m_J$ and this value it is metastable.

## What each route assumes

**Both routes** assume a magnetisation of fixed length $M_s$, a uniform temperature, a uniform internal field perpendicular to $c$, and an anisotropy that does not depend on azimuth and ends with the $\sin^4\theta$ term.

**The torque route** further assumes:

- the magnetisation starts along $c$ and turns in the plane of $c$ and $H$;
- the field changes slowly enough for the torques to balance at each step;
- stability is judged against small rotations.

It needs the torque law and no prior energy function. It describes a local equilibrium and leaves open whether another state has lower energy.

**The energy route** further assumes:

- the torque law derives from the free-energy density $f_a$;
- the crystal reaches the state of least energy at each field;
- domain walls and field variations between domains contribute no energy.

It needs no path and no restriction to one domain. For $K_1>0$ and $K_1+6K_2\ge0$ the state of least energy is the state found by torque balance, and the two routes give the same line, the same $H_A$ and the same area.